# Interface charge and gate work function from flat-band voltage series

## Problem

Metal-gate capacitors lie on one p-type silicon wafer. From the gate inwards each has 2.5 nm of HfO$_2$, a layer of SiO$_2$, and silicon. The SiO$_2$ thickness differs between capacitors; everything else is meant to be the same. The equivalent oxide thickness $T$ is the thickness of SiO$_2$ that has the same capacitance as the insulator stack, with the silicon's own capacitance excluded. The flat-band voltages $V_{FB}$, measured at the gate relative to the silicon bulk, are:

| $T$ (nm) | $V_{FB}$ (V) |
|---|---|
| 2.50 | −0.366 |
| 3.50 | −0.390 |
| 4.50 | −0.404 |
| 6.00 | −0.431 |
| 7.50 | −0.463 |

The temperature is 300 K. Use relative permittivities 3.9 (SiO$_2$), 19.5 (HfO$_2$) and 11.7 (Si), silicon affinity $\chi=4.05$ eV, gap $E_g=1.12$ eV, valence-band density of states $N_v=3.1\times10^{19}$ cm$^{-3}$ and doping $N_A=10^{17}$ cm$^{-3}$.

(a) Derive $V_{FB}$ for an arbitrary charge distribution in the insulator. Under what condition is it linear in $T$, and what do slope and intercept then mean?

(b) Explain how $V_{FB}$ is read from a high-frequency capacitance curve.

(c) Find the fixed charge at the silicon interface and the effective gate work function, with 95% intervals.

(d) Determine how the answers change if charge sits elsewhere in the stack, or if the thickness, doping or temperature is wrong.

## Solution

### (a) The flat-band voltage

Let $x$ run from the gate at $x=0$ to the silicon interface at $x=d$. The insulator has permittivity $\varepsilon(x)$ and charge density $\rho(x)$, which includes any sheet at $x=d$. At flat band the field in the silicon is zero, so the displacement $D$ vanishes just inside the silicon. Gauss's law, $dD/dx=\rho$, integrated from $x$ to that point gives

$$D(x)=-\int_x^{d^+}\rho(x')\,dx'.$$

The electrostatic potential $\phi$ drops from gate to silicon by the integral of the field $D/\varepsilon$:

$$\phi(0)-\phi(d)=-\int_0^d\frac{dx}{\varepsilon(x)}\int_x^{d^+}\rho(x')\,dx'.$$

The region of integration is $0<x<x'$. Doing the $x$ integral first gives

$$\phi(0)-\phi(d)=-\frac1{\varepsilon_{ox}}\int_0^{d^+}\rho(x')\,t(x')\,dx',\qquad t(x')=\varepsilon_{ox}\int_0^{x'}\frac{dx}{\varepsilon(x)}.$$

Here $\varepsilon_{ox}$ is the permittivity of SiO$_2$, and $t(x')$ is the equivalent oxide thickness between the gate and the charge. Charge close to the gate has little effect, because its image in the metal is close by.

Next, relate this drop to the applied voltage. With $q>0$ the elementary charge, a gate voltage $V_G$ separates the Fermi levels by $E_{F,Si}-E_{F,m}=qV_G$. The local vacuum level lies $\Phi_m$ above the gate's Fermi level and, with flat bands, $\Phi_s$ above the silicon's. It follows $-q\phi$, so

$$q[\phi(0)-\phi(d)]=(E_{F,Si}+\Phi_s)-(E_{F,m}+\Phi_m)=qV_G+\Phi_s-\Phi_m .$$

Solving for $V_G=V_{FB}$, and writing the charge as sheets $Q_i$ (charge per area) at equivalent distances $t_i$ from the gate,

$$V_{FB}=\frac{\Phi_m-\Phi_s}{q}-\frac1{\varepsilon_{ox}}\sum_iQ_it_i .\tag{1}$$

A dipole layer is a pair of sheets, $+P$ at $t$ and $-P$ at $t+\delta t$. Its contribution is

$$-\frac{Pt-P(t+\delta t)}{\varepsilon_{ox}}=+\frac{P\,\delta t}{\varepsilon_{ox}},$$

which does not depend on where the dipole lies. If it is the same in all capacitors, it acts as a change of the metal's work function. The effective work function $\Phi_{eff}$ is $\Phi_m$ plus $q$ times all such constant dipole steps.

Suppose now that the remaining charge is one sheet $Q_f$ at the silicon interface. Then $t_i=T$, and

$$V_{FB}(T)=\frac{\Phi_{eff}-\Phi_s}{q}-\frac{Q_f}{\varepsilon_{ox}}T .\tag{2}$$

This is a straight line if $Q_f$, $\Phi_{eff}$ and $\Phi_s$ are common to the series. With slope $b$ and intercept $a$,

$$Q_f=-\varepsilon_{ox}b,\qquad \Phi_{eff}=qa+\Phi_s .$$

Positive charge gives a negative slope, since the gate must be made more negative to cancel its field in the silicon. Without charge, all capacitors share one flat-band voltage. The intercept is a work-function difference, so the silicon work function must be added. The point $T=0$ is an extrapolation: the fixed HfO$_2$ alone contributes $e=2.5\times3.9/19.5=0.50$ nm.

For nondegenerate p-type silicon with all acceptors ionized, the hole density $N_v e^{-(E_F-E_V)/kT}$ equals $N_A$. Hence

$$E_F-E_V=kT\ln\frac{N_v}{N_A}=0.1483\ \text{eV},$$

$$\Phi_s=\chi+E_g-(E_F-E_V)=4.05+1.12-0.1483=5.0217\ \text{eV}.$$

### (b) Reading the flat-band voltage

Let $\psi$ be the potential in the silicon relative to its bulk. Near flat band electrons are negligible in this p-type material, and Poisson's equation reads

$$\psi''=-\frac{qN_A}{\varepsilon_{Si}}\left(e^{-q\psi/kT}-1\right)\approx\frac{\psi}{L_D^2},\qquad L_D^2=\frac{\varepsilon_{Si}kT}{q^2N_A}.$$

The decaying solution is $\psi_se^{-(x-d)/L_D}$. Its surface field is $\psi_s/L_D$, so by Gauss's law the silicon holds the charge $Q_s=-\varepsilon_{Si}\psi_s/L_D$ per area. The silicon capacitance is $-dQ_s/d\psi_s=\varepsilon_{Si}/L_D$, in series with the insulator:

$$\frac1{C_{FB}}=\frac{T}{\varepsilon_{ox}}+\frac{L_D}{\varepsilon_{Si}} .$$

The gate voltage at which the measured capacitance equals $C_{FB}$ is $V_{FB}$. Here $L_D=12.93$ nm. Since $\varepsilon_{Si}/\varepsilon_{ox}=3$, the silicon counts as 4.31 nm of SiO$_2$. For the thinnest capacitor,

$$C_{FB}=\frac{3.453\times10^{-13}\ \text{F/cm}}{(2.50+4.31)\times10^{-7}\ \text{cm}}=0.507\ \mu\text{F/cm}^2 .$$

The thickest has 0.292 $\mu$F/cm$^2$. This assumes that interface traps add no capacitance of their own. A fast signal alone rarely ensures it at this doping: for a hole capture cross-section $\sigma_p=10^{-16}$ cm$^2$ and thermal velocity $v=10^7$ cm/s, traps near the flat-band Fermi level follow up to about $\sigma_pvN_A/2\pi=16$ MHz. At the usual 100 kHz to 1 MHz their capacitance must therefore be small beside $\varepsilon_{Si}/L_D=0.80$ $\mu$F/cm$^2$. A density of $10^{11}$ eV$^{-1}$cm$^{-2}$ gives 0.016 $\mu$F/cm$^2$, or 2%.

The criterion is also classical. In real silicon the hole wave functions vanish at the oxide barrier, which thins the hole density over about $\hbar/\sqrt{2mkT}\approx2$ nm for a mass near 0.3 electron masses. Against $L_D=12.9$ nm this lowers the silicon capacitance at flat band by roughly 10%. The classical $C_{FB}$ is then reached in slight accumulation, as for the doping error in (d): the apparent charge rises by a few $10^{10}$ cm$^{-2}$ and the work function appears roughly 10 meV too low. The simulated readings below are classical and do not contain this effect.

### (c) The line and its uncertainty

Minimize $\sum_i(V_i-a-bT_i)^2$ over $n=5$ capacitors. The derivative with respect to $a$ gives $a=\bar V-b\bar T$, where bars denote means. After inserting this, the derivative with respect to $b$ gives

$$b=\frac{S_{TV}}{S_{TT}},\quad S_{TV}=\sum_i(T_i-\bar T)(V_i-\bar V),\quad S_{TT}=\sum_i(T_i-\bar T)^2 .$$

The means are $\bar T=4.80$ nm and $\bar V=-0.4108$ V. The thickness deviations are −2.3, −1.3, −0.3, 1.2 and 2.7 nm, so $S_{TT}=15.80$ nm$^2$. They sum to zero, so $\bar V$ drops out of $S_{TV}$:

$$S_{TV}=0.8418+0.5070+0.1212-0.5172-1.2501=-0.2973\ \text{V nm}.$$

Therefore

$$b=-\frac{0.2973}{15.80}=-18.82\ \text{mV/nm},$$

$$a=-0.4108+0.01882\times4.80=-0.3205\ \text{V}.$$

A slope of −18.82 mV/nm is $-1.882\times10^5$ V/cm, and

$$\frac{Q_f}{q}=\frac{3.453\times10^{-13}\times1.882\times10^{5}}{1.602\times10^{-19}}=4.06\times10^{11}\ \text{cm}^{-2},$$

$$\Phi_{eff}=5.0217-0.3205=4.701\ \text{eV}.$$

For the uncertainty, assume independent voltage errors $\eta_i$ of zero mean and common variance $\sigma^2$, and exact thicknesses. The slope error is $\delta b=\sum_i(T_i-\bar T)\eta_i/S_{TT}$, with variance $\sigma^2/S_{TT}$. It is uncorrelated with the mean error $\bar\eta$, because their covariance is proportional to $\sum_i(T_i-\bar T)=0$. The variances of the two terms in $a=\bar V-b\bar T$ therefore add:

$$\text{var}(a)=\sigma^2\left(\frac1n+\frac{\bar T^2}{S_{TT}}\right).$$

The residuals are $\eta_i-\bar\eta-\delta b\,(T_i-\bar T)$. Their squares sum to $\sum\eta_i^2-n\bar\eta^2-\delta b^2S_{TT}$, with mean $n\sigma^2-\sigma^2-\sigma^2$. Hence $s^2=(\text{sum of squared residuals})/(n-2)$ estimates $\sigma^2$.

The residuals are 1.52, −3.66, 1.16, 2.38 and −1.40 mV, giving $s=2.87$ mV. The standard errors are $2.87/\sqrt{15.80}=0.72$ mV/nm for the slope and $2.87\sqrt{0.2+23.04/15.80}=3.69$ mV for the intercept. For Gaussian errors, an error divided by its estimated standard error follows Student's distribution with $n-2=3$ degrees of freedom, whose 95% factor is 3.182. The main results are

$$Q_f/q=(4.1\pm0.5)\times10^{11}\ \text{cm}^{-2}\quad(0.065\ \mu\text{C/cm}^2),$$

$$\Phi_{eff}=4.701\pm0.012\ \text{eV}.$$

Most of the intercept's variance comes from extrapolation: $23.04/15.80=1.46$ against $1/n=0.2$. For the same number of capacitors, mean thickness and scatter, a larger $S_{TT}$ reduces it, so thicknesses far from the mean help most.

The readings in this exercise come from a numerical Poisson solution of the complete stack, with $Q_f/q=4.000\times10^{11}$ cm$^{-2}$ and $\Phi_{eff}=4.700$ eV. Deviations of 2, −3, 1, 2 and −2 mV were added before rounding to 1 mV. Both inputs lie inside the intervals. Without deviations and rounding, the same reading and fit return $4.000\times10^{11}$ cm$^{-2}$ and 4.700 eV, which tests equation (2) and the flat-band criterion together. The shifts in (d) refer to these noise-free values.

### (d) When the simple reading fails

**A dipole.** A constant 100 mV dipole step added to the simulated stack raises the extracted work function by 100.0 meV and leaves the slope unchanged. The method cannot separate it from the metal's own work function.

**Charge between HfO$_2$ and SiO$_2$.** Let a sheet $Q_2$ lie at this inner interface. With HfO$_2$ fixed, as here, its distance from the gate is $t_2=e$ in every capacitor. Equation (1) gives a constant shift $-Q_2e/\varepsilon_{ox}$: the slope still measures $Q_f$, but the work function is wrong. For $Q_2/q=5\times10^{11}$ cm$^{-2}$, $Q_2/\varepsilon_{ox}$ is 23.2 mV/nm, and the error is $-23.2\times0.50=-11.6$ meV.

If instead the SiO$_2$ is fixed at thickness $a_0$ and the HfO$_2$ is varied, then $t_2=T-a_0$ and

$$V_{FB}=\frac{\Phi_{eff}-\Phi_s}{q}+\frac{Q_2a_0}{\varepsilon_{ox}}-\frac{Q_f+Q_2}{\varepsilon_{ox}}T .$$

The plot is still straight, but its slope gives the sum of the two charges. With $a_0=2.0$ nm the apparent density is $9.0\times10^{11}$ cm$^{-2}$ and the work function appears 46.4 meV too high. Simulated series of both kinds confirm these values. A straight plot therefore does not locate the charge. Two series, one for each layer, separate $Q_f$ from $Q_2$ if the charges and dipoles are common to both. Their intercepts must then differ by $Q_2(a_0+e)/\varepsilon_{ox}$, here $46.4+11.6=58.0$ mV, which is a consistency check.

**Charge throughout the SiO$_2$.** A uniform density $\rho$ in the SiO$_2$ occupies equivalent distances from $e$ to $T$, and contributes

$$-\frac{\rho}{\varepsilon_{ox}}\int_e^Tt\,dt=-\frac{\rho\,(T^2-e^2)}{2\varepsilon_{ox}} .$$

The plot curves, though perhaps not visibly. For $\rho/q=10^{17}$ cm$^{-3}$ a straight-line fit to these five thicknesses gives $4.50\times10^{11}$ instead of $4.00\times10^{11}$ cm$^{-2}$, and a work function 5.2 meV too high. The largest misfit is 0.73 mV, well below the 2.87 mV scatter found in (c). Small residuals are no proof that this charge is absent.

**Interface traps.** Take a trap density $D_{it}$ per area and energy, uniform in energy and neutral when the Fermi level is at midgap. At flat band the Fermi level lies $0.560-0.148=0.412$ eV below midgap. With a sharp occupation edge, the traps in that interval have lost one electron each relative to neutrality. They hold the positive charge $qD_{it}(E_{mid}-E_F)$ at the silicon interface, the same for every $T$. The slope thus measures the net interface charge at flat band. For $D_{it}=10^{11}$ eV$^{-1}$cm$^{-2}$ the addition is $4.1\times10^{10}$ cm$^{-2}$, a tenth of the fixed charge, if the traps do not follow the test signal. If they all follow it, their capacitance shifts the reading slightly: the apparent addition is $3.3\times10^{10}$ cm$^{-2}$, and the work function appears 1.6 meV too high.

**Thickness offset.** If each thickness is recorded as $T'=T+\delta$, then $a+bT=(a-b\delta)+bT'$. If the voltages are kept as read, the slope is unaffected, and the intercept rises by $-b\delta=Q_f\delta/\varepsilon_{ox}$. An excess of 0.3 nm, such as an uncorrected quantum contribution of the silicon accumulation layer, then moves the work function by $+5.6$ meV. If $T'$ is also used to calculate $C_{FB}$, the voltages read change too, as estimated after the doping error below.

**Wrong doping.** If the assumed doping is too high, the calculated $L_D$ is too short and $C_{FB}$ too large. The curve is then read where holes have already accumulated. To find their charge, set $u=q\psi/kT$, so that $u''=(1-e^{-u})/L_D^2$. Multiplying by $u'$ and integrating from the bulk, where $u=u'=0$, gives

$$\frac{u'^2}2=\frac{e^{-u}+u-1}{L_D^2}.$$

For surface value $u_s<0$ the accumulated charge and its capacitance $C_s=-dQ_s/d\psi_s$ are

$$Q_s=\frac{\varepsilon_{Si}kT}{qL_D}\sqrt{2(e^{-u_s}+u_s-1)},\qquad C_s=\frac{\varepsilon_{Si}}{L_D}\,\frac{e^{-u_s}-1}{\sqrt{2(e^{-u_s}+u_s-1)}} .$$

An assumed doping 1.2 times the true one requires $C_s=\sqrt{1.2}\,\varepsilon_{Si}/L_D$. The solution is $\psi_s=-6.92$ mV, with $Q_s/q=3.6\times10^{10}$ cm$^{-2}$. This condition does not contain $T$, so $Q_s$ is the same in every capacitor. The voltage read is

$$\frac{\Phi_{eff}-\Phi_s}{q}+\psi_s-\frac{Q_f+Q_s}{\varepsilon_{ox}}T ,$$

and the silicon charge passes for fixed charge. In the work function two errors partly cancel: $-6.9$ meV from $\psi_s$, and $+4.7$ meV because the assumed $\Phi_s$ is too high by $kT\ln1.2$. The net error is $-2.2$ meV.

A thickness excess used in $C_{FB}$ acts in the opposite direction. With $\delta=0.3$ nm the calculated $C_{FB}$ is reached where the silicon counts as $4.31+0.30=4.61$ nm of SiO$_2$, so $C_s=(4.31/4.61)\,\varepsilon_{Si}/L_D$. To first order in $u_s$, on either side of flat band, $C_s=(\varepsilon_{Si}/L_D)(1-u_s/3)$. Hence $u_s\approx0.2$ and $\psi_s\approx5$ mV: the holes are slightly depleted. The silicon charge $-\varepsilon_{Si}\psi_s/L_D$ makes the fixed charge appear about 6% too low. Together with the shift of the thickness axis, the work function appears about 10 meV too high. This holds for classical silicon. If the excess is of quantum origin, the true flat-band capacitance is lower as well, as noted in (b), and the two errors partly cancel.

**The silicon reference.** At 310 K, $E_F-E_V$ is larger, since both $kT$ and $N_v\propto T_{abs}^{3/2}$ grow with absolute temperature $T_{abs}$. Using the 300 K reference then makes the work function 6.3 meV too high, with gap and affinity held fixed and the change of $C_{FB}$ left out. Replacing Boltzmann by Fermi–Dirac statistics moves the Fermi level by 0.03 meV.

Incomplete ionization matters more. For a boron level about 45 meV above the valence band and acceptor degeneracy 4, the ionized density is $N_A/[1+4e^{(E_A-E_F)/kT}]$, with $E_A$ the level energy. Equating it to the hole density gives 93.6% ionization and raises $E_F$ by 1.7 meV. The true $\Phi_s$ is lower by that amount, so the extracted $\Phi_{eff}$ is 1.7 meV too high. If the dopants follow the test signal, their changing occupation restores the screening to 0.996 of its fully ionized value, and $C_{FB}$ hardly changes.

**Leakage.** At flat band the field in the SiO$_2$ is $Q_f/\varepsilon_{ox}=0.19$ MV/cm in magnitude, far below a breakdown field of roughly 10 MV/cm. For a rough estimate of the leakage, treat both electrodes as metals and keep only the exponential factor of the transmission. The low-bias direct-tunnelling conductance per area is then

$$G=\frac{2q^2}{h}\int\frac{d^2k}{(2\pi)^2}\exp\Big(-2\sum_jl_j\sqrt{\kappa_j^2+k^2}\Big),\qquad \kappa_j=\frac{\sqrt{2m_jB_j}}{\hbar},$$

where $k$ is the wave number along the layers, and $l_j$, $B_j$ and $m_j$ are the thickness, barrier and tunnelling mass of layer $j$. Rough values of 2.2 eV and 0.15 electron masses for HfO$_2$, and 3.8 eV and 0.5 for SiO$_2$, give $G/(2\pi fC_{FB})=4\times10^{-10}$ at $f=100$ kHz in the thinnest stack. This is an order of magnitude at best: it ignores the low carrier density of the silicon and leaves out conduction through defects.

### Reading the result for a real gate stack

The parameters are rough values for a TiN-like gate on HfO$_2$/SiO$_2$. A work function near 4.7 eV and an interface charge of a few $10^{11}$ cm$^{-2}$ are plausible there, though both depend on deposition and annealing. The SiO$_2$ layers of 2 to 7 nm are much thicker than the interlayer of an advanced logic transistor, which is roughly 1 nm or less. The extracted $\Phi_{eff}$ carries over to such a transistor if the gate metal and the HfO$_2$ thickness are the same and the thin interlayer leaves the dipoles and inner charge unchanged. The HfO$_2$ thickness matters because any inner charge shifts the extracted value by $-Q_2e/\varepsilon_{ox}$, and $e$ is proportional to that thickness.

The analysis also assumes that $Q_f$ is equal in all capacitors, which processing can upset. Suppose the thickest alone has 10% more than the simulated $4\times10^{11}$ cm$^{-2}$. Its voltage falls by $0.1\times18.56\times7.50=13.9$ mV. Its weight in the slope is $2.7/15.80$ per nm, so the slope changes by −2.4 mV/nm, an error of 13% in $Q_f$. Its weight in the intercept is $1/5-4.80\times2.7/15.80=-0.62$, so the work function rises by 8.6 meV.

The intervals in (c) cover random voltage scatter, not such systematic errors. Bulk charge, traps and the doping error, with the sizes and signs taken above, together add about $1.3\times10^{11}$ cm$^{-2}$ to first order. That is a third of the fixed charge and more than twice the statistical half-width. The largest work-function error found here, 46 meV, comes from charge at the inner interface when the HfO$_2$ is the layer varied. The others computed in (d) are about 12 meV or less. All take the silicon as classical and $\chi$, $E_g$ and $N_v$ as exact. An error in $\chi$ or $E_g$ passes one to one into $\Phi_{eff}$, and the older tabulated value $N_v=1.04\times10^{19}$ cm$^{-3}$ would raise it by $kT\ln(3.1/1.04)=28$ meV.

## Table of computed values

```
Temperature: 300 K
Relative permittivity SiO2, HfO2, Si: 3.9, 19.5, 11.7
Si affinity, gap: 4.05, 1.12 eV
N_v, N_A: 3.10e+19, 1.00e+17 cm^-3
HfO2 thickness, its EOT: 2.50, 0.500 nm
E_F - E_V in Si: 0.1483 eV
Si work function: 5.0217 eV
Debye length: 12.93 nm
SiO2 2.0 nm, EOT 2.50 nm, C_FB 0.5071 uF/cm2, V_FB -0.366 V
SiO2 3.0 nm, EOT 3.50 nm, C_FB 0.4422 uF/cm2, V_FB -0.390 V
SiO2 4.0 nm, EOT 4.50 nm, C_FB 0.3920 uF/cm2, V_FB -0.404 V
SiO2 5.5 nm, EOT 6.00 nm, C_FB 0.3349 uF/cm2, V_FB -0.431 V
SiO2 7.0 nm, EOT 7.50 nm, C_FB 0.2924 uF/cm2, V_FB -0.463 V
Added reading deviations: [2.0, -3.0, 1.0, 2.0, -2.0] mV
Mean EOT: 4.800 nm
Mean V_FB: -0.4108 V
S_TT: 15.800 nm^2
S_TV: -0.2973 V nm
Slope: -18.82 mV/nm
Intercept: -0.3205 V
Residuals: [1.52, -3.66, 1.16, 2.38, -1.4] mV
Residual scatter s: 2.87 mV
Standard error, slope: 0.72 mV/nm
Standard error, intercept: 3.69 mV
Student factor, 95%: 3.182
Fitted fixed charge: 4.055e+11 cm^-2
  95% half-width: 4.948e+10 cm^-2
  as charge: 0.0650 uC/cm2
Fitted EWF: 4.7012 eV
  95% half-width: 0.0118 eV
Simulation input charge: 4.000e+11 cm^-2
Simulation input EWF: 4.700 eV
Noise-free fit charge: 4.000e+11 cm^-2
Noise-free fit EWF: 4.70000 eV
Dipole added, EWF shift: 100, 100.0 mV, meV
Inner-interface charge added: 5.000e+11 cm^-2
  SiO2 varied: EWF shift: -11.6 meV
  HfO2 varied, SiO2 fixed at: 2.0 nm
  HfO2 varied: apparent charge: 9.000e+11 cm^-2
  HfO2 varied: EWF shift: +46.4 meV
SiO2 bulk charge 1.0e+17 cm^-3: apparent charge 4.502e+11 cm^-2
  EWF shift +5.2 meV, largest misfit 0.73 mV
Traps 1.0e+11 /(eV cm2), E_mid-E_F 0.412 eV: added charge 4.116e+10 cm^-2
EOT excess 0.3 nm: EWF shift +5.6 meV
Doping assumed 1.2 times true: added charge 3.619e+10 cm^-2
  surface potential -6.92 mV, EWF shift -2.2 meV
Degeneracy shift of E_F: 0.029 meV
Boron ionized 0.936, E_F shift 1.72 meV, screening 0.996
EWF error if 10 K hotter: 6.3 meV
SiO2 field at flat band: 0.186 MV/cm
Tunnel conductance / 100 kHz admittance: 3.9e-10
```
